# Minimal coupling and the f-sum rule for a nonlocal pseudopotential, part 2

An electron in a pseudopotential model has

$$H_0=\tfrac12\mathbf p^2+V_{\rm loc}(\mathbf r)+V,\qquad (V\psi)(\mathbf r)=\int d^3r'\,V(\mathbf r,\mathbf r')\,\psi(\mathbf r'),$$

with a Hermitian, finite-range kernel. Units are Hartree atomic units, $\hbar=m_e=e=1$; the electron has charge $-1$, and $\mathbf E=-\nabla\phi-\partial_t\mathbf A$. The naive coupling puts $\mathbf p+\mathbf A$ in the kinetic energy only, so a constant $\mathbf A$ wrongly shifts bound energies. Covariance under $\mathbf A\to\mathbf A+\nabla\chi$ requires

$$V^{\mathbf A+\nabla\chi}(\mathbf r,\mathbf r')=e^{-i\chi(\mathbf r)}\,V^{\mathbf A}(\mathbf r,\mathbf r')\,e^{i\chi(\mathbf r')}.\tag{1}$$

For uniform $\mathbf A$ this gives

$$V^{\mathbf A}(\mathbf r,\mathbf r')=V(\mathbf r,\mathbf r')\,e^{-i\mathbf A\cdot(\mathbf r-\mathbf r')},\qquad H(\mathbf A)=e^{-i\mathbf A\cdot\mathbf r}H_0\,e^{i\mathbf A\cdot\mathbf r}.\tag{2}$$

When $\mathbf B\neq0$ the phase is a line integral of $\mathbf A$ from $\mathbf r'$ to $\mathbf r$, whose path is a modelling choice.

Expanding $H(\mathbf A)=H_0+A_av_a+\tfrac12A_aA_bD_{ab}+\dots$,

$$\mathbf v=\mathbf p+i[V,\mathbf r],\qquad D_{ab}=\delta_{ab}-[r_a,[r_b,V]].\tag{3}$$

$$\frac{\partial H}{\partial A_a}=-ir_aH(\mathbf A)+iH(\mathbf A)r_a=i[H(\mathbf A),r_a]=\dot r_a ,\tag{4}$$

Between bound eigenstates, with $\omega_n=E_n-E_0$,

$$\langle n|\mathbf v|0\rangle=i\langle n|H_0\mathbf r-\mathbf rH_0|0\rangle=i\omega_n\langle n|\mathbf r|0\rangle .\tag{5}$$

Along $x$, write $v=v_x$, $D=D_{xx}$, $x_{n0}=\langle n|x|0\rangle$ (likewise $p_{n0}$, $v_{n0}$). With $f_n=2\omega_n|x_{n0}|^2$ for one electron ($x\to\sum_ix_i$ for $N$) and one-body density matrix $\gamma$,

$$\sum_nf_n=N-\iint d^3r\,d^3r'\,(x-x')^2\,V(\mathbf r,\mathbf r')\,\gamma(\mathbf r',\mathbf r)=\Big\langle\sum_iD_{xx}^{(i)}\Big\rangle .\tag{9}$$

For one electron and constant $A$, perturbation theory gives

$$E_0(A)-E_0=A\langle v\rangle+\tfrac12A^2\Big[\langle D\rangle-\sum_{n\ne0}\frac{2|v_{n0}|^2}{\omega_n}\Big]+\dots$$

and the bracket vanishes. The naive coupling instead has curvature $1-S_p=\langle D\rangle-1-\sum_{n\ne0}2|\langle n|[V,x]|0\rangle|^2/\omega_n$, with $S_p=\sum_{n\neq0}2|p_{n0}|^2/\omega_n$, so $S_p\ge2-\langle D\rangle$.

The one-dimensional atom of section 1 has $V_{\rm loc}=\tfrac12\Omega^2x^2$, $\Omega=0.4$ Ha, and $V=h|\beta\rangle\langle\beta|$, $h=0.5$ Ha, with normalized $\beta\propto e^{-(x-x_c)^2/2\sigma^2}$, $\sigma=0.8$ bohr, $x_c=0.5$ bohr. Its $S_p$ is $1.307820$.

## 7. The polarizability in the velocity gauge

Let $A(t)=A\cos\omega t$ be switched on slowly, so that $E=-\dot A=A\omega\sin\omega t$. Write the state as $e^{-iE_0t}(|0\rangle+\sum_nc_n|n\rangle)$. To first order $i\dot c_n=\omega_nc_n+v_{n0}A\cos\omega t$, and with $\cos\omega t=\tfrac12(e^{-i\omega t}+e^{i\omega t})$ a trial term $c_\mp e^{\mp i\omega t}$ must satisfy $\pm\omega c_\mp=\omega_nc_\mp+\tfrac12v_{n0}A$, that is $c_\mp=-v_{n0}A/[2(\omega_n\mp\omega)]$, so the driven solution is

$$c_n=-\frac{v_{n0}A}{2}\Big[\frac{e^{-i\omega t}}{\omega_n-\omega}+\frac{e^{i\omega t}}{\omega_n+\omega}\Big].$$

By (4), $\dot x=v+DA(t)$ to first order. The induced $\langle v\rangle$ is $\sum_n2\,{\rm Re}(v_{0n}c_n)=-A\cos\omega t\sum_n|v_{n0}|^2\big[\frac1{\omega_n-\omega}+\frac1{\omega_n+\omega}\big]$, so

$$\frac{d\langle x\rangle}{dt}=\mathcal K(\omega)\,A\cos\omega t,\qquad \mathcal K=\langle D\rangle-\sum_n\frac{2\omega_n|v_{n0}|^2}{\omega_n^2-\omega^2}.$$

Integrating, the oscillating dipole is $-\langle x\rangle=-\mathcal KA\sin\omega t/\omega$, and dividing by $E$ gives $\alpha(\omega)=-\mathcal K/\omega^2$. To expose the low-frequency behaviour use $\frac{\omega_n}{\omega_n^2-\omega^2}=\frac1{\omega_n}+\frac{\omega^2}{\omega_n(\omega_n^2-\omega^2)}$:

$$\alpha(\omega)=-\frac1{\omega^2}\Big[\langle D\rangle-\sum_n\frac{2|v_{n0}|^2}{\omega_n}\Big]+\sum_n\frac{2|v_{n0}|^2/\omega_n}{\omega_n^2-\omega^2}.\tag{10}$$

With the operators (3) the bracket vanishes by the sum rule, and $\alpha=\sum_nf_n/(\omega_n^2-\omega^2)$, the length-gauge result, finite as $\omega\to0$. A velocity-gauge calculation usually obtains $\alpha$ in this way, from the induced current $\langle\partial H/\partial A\rangle$. If the Hamiltonian is not of the form (2), equation (4) fails and this current is no longer $d\langle x\rangle/dt$. A mismatch between the first-order and second-order operators then leaves a term in $1/\omega^2$ in $-\mathcal K/\omega^2$, which is the response of a free charge, impossible for a bound electron. The naive coupling leaves $-(1-S_p)/\omega^2$ and also has wrong line strengths. A half-repair includes the commutator in $v$ but keeps $D=1$. Its line strengths are right and it leaves $-(1-\langle D\rangle)/\omega^2$. The pole belongs to the current, not to the dipole. Evaluating $-\langle x\rangle=-\sum_n2\,{\rm Re}(x_{0n}c_n)$ directly, with real eigenstates and $p_{n0}$ in $c_n$, the naive coupling gives $\sum_n2x_{n0}(p_{n0}/i)/(\omega_n^2-\omega^2)$, which is wrong but finite as $\omega\to0$. With $v_{n0}$ in $c_n$ the same expression is the length-gauge result by (5), since $D$ does not enter $c_n$ at first order.

## 8. A three-dimensional atom with separable projectors

Let $V=\sum_{lm}h_l|\beta_{lm}\rangle\langle\beta_{lm}|$, the Kleinman-Bylander form, with $\beta_{lm}=r^{-1}b_l(r)Y_{lm}$, real harmonics and $\int b_l^2dr=1$. The ground state is $\psi=r^{-1}u(r)Y_{00}$. The correction in (9) is

$$-\langle x^2V+Vx^2-2xVx\rangle=\sum_{lm}h_l\Big[-2\langle\psi|x^2|\beta_{lm}\rangle\langle\beta_{lm}|\psi\rangle+2\langle\psi|x|\beta_{lm}\rangle^2\Big].$$

The overlap $\langle\beta_{lm}|\psi\rangle$ is nonzero only for $l=0$, where it is $I_0=\int u\,b_s\,dr$. The angular average of $x^2/r^2$ is $\tfrac13$, so $\langle\psi|x^2|\beta_s\rangle=I_2/3$ with $I_2=\int u\,r^2b_s\,dr$. The function $x\psi$ has pure $p_x$ symmetry, so the second term is nonzero only for the $p_x$ projector, with harmonic $\sqrt{3/4\pi}\,x/r$. The angular integral is $\frac{1}{\sqrt{4\pi}}\sqrt{\frac3{4\pi}}\cdot\frac{4\pi}3=\frac1{\sqrt3}$, so $\langle\psi|x|\beta_{p_x}\rangle=J/\sqrt3$ with $J=\int u\,r\,b_p\,dr$. Projectors with $l\ge2$ drop out. Therefore

$$\sum_nf_n=1-\tfrac23h_sI_0I_2+\tfrac23h_pJ^2 .\tag{11}$$

For nodeless $u$ and $b_s$, a repulsive $s$ projector lowers the sum. Then $I_0$ and $I_2$ have the same sign, so $-\tfrac23h_sI_0I_2<0$. A repulsive $p$ projector raises the sum and an attractive one lowers it.

The matrix elements to a $p_x$ state with radial function $u_n$ follow the same angular integral. First, $x_{n0}=\frac1{\sqrt3}\int u_nr\,u\,dr$. Second, $\partial_x(u/r)=(x/r)(u/r)'$ and $r(u/r)'=u'-u/r$, so $p_{n0}/i=-\frac1{\sqrt3}\int u_n(u'-u/r)dr$. Third, in $\langle n|Vx-xV|0\rangle$ the first term uses the $p$ projector and the second the $s$ projector:

$$\langle n|[V,x]|0\rangle=\frac1{\sqrt3}\Big[h_pJ\int u_nb_p\,dr-h_sI_0\int u_n\,r\,b_s\,dr\Big].$$

Equation (5) then reads $\omega_nx_{n0}=p_{n0}/i+\langle n|[V,x]|0\rangle$, with all three terms real.

The chosen inputs are $V_{\rm loc}=-{\rm erf}(r/\sqrt2r_{\rm loc})/r$ with $r_{\rm loc}=0.5$ bohr, $b_s\propto re^{-r^2/2r_s^2}$ with $r_s=0.6$ bohr, and $b_p\propto r^2e^{-r^2/2r_p^2}$ with $r_p=0.8$ bohr. The strengths are set so that the lowest $s$ and $p$ levels lie at $-0.284$ and $-0.144$ Ha ($-7.728$ and $-3.918$ eV), which are chosen inputs. This is a one-electron model, not the pseudopotential of any element. To find $h_l$, write $(H_{{\rm loc},l}-\varepsilon)\varphi=-h\langle b|\varphi\rangle b$, solve for $\varphi$ and project on $b$, which gives $h=-1/\langle b|(H_{{\rm loc},l}-\varepsilon)^{-1}|b\rangle$.

The radial Hamiltonians were diagonalized on a sinc grid of 300 points with step 0.2 bohr, continuing $u$ as an odd function of $r$ for $s$ states and an even one for $p$ states so that both are smooth at the origin. With the projectors switched off the f-sum over all grid states is 1.00000000, which tests the grid against the ordinary rule. With them on, $h_s=0.424732$ Ha, $h_p=-0.234738$ Ha, $I_0=0.376639$, $I_2=0.373800$ bohr$^2$ and $J=0.893410$ bohr. The two corrections are

$$-\tfrac23(0.424732)(0.376639)(0.373800)=-0.039865,\qquad \tfrac23(-0.234738)(0.893410)^2=-0.124909,$$

and (11) gives $1-0.039865-0.124909=0.835226$. The explicit sum over $p$ eigenstates gives 0.835226 in the length form $2\omega_nx_{n0}^2$ and 0.835226 in the velocity form $2|v_{n0}|^2/\omega_n$. With $p$ alone it gives $S_p=1.287798$. The true sum lies below 1 and the momentum-only sum above it, as the bound of section 6 requires: $S_p-1=0.287798$ exceeds $1-\langle D\rangle=0.164774$, the excess being the sum that is quadratic in $[V,x]$.

For the resonance line, $\omega=0.1400$ Ha (3.810 eV) and $x_{n0}=1.661285$ bohr, so $\omega x_{n0}=0.232580$. The velocity side is $0.291290-0.058710=0.232580$. The oscillator strength is $2(0.14)(1.661285)^2=0.772763$, or $2(0.232580)^2/0.14=0.772763$ from $v$. From $p$ alone it is $2(0.291290)^2/0.14=1.2121$, too large by the factor $(0.291290/0.232580)^2\approx1.57$ and larger than the whole allowed sum. The commutator is a fifth of the momentum matrix element, and the squaring amplifies its omission.

The static polarizability is 39.7920 bohr$^3$, of which the resonance supplies $0.772763/0.14^2=39.43$. At $\omega=0.05$ Ha (1.361 eV) the length form gives 45.5719 bohr$^3$, and $-\mathcal K/\omega^2$ with $\langle D\rangle$ taken from (11) gives 45.5719 bohr$^3$. Computed from the current, as $-\mathcal K/\omega^2$, the half-repair gives $45.572-0.164774/0.05^2=45.572-65.910=-20.34$, matching the computed $-20.3375$ bohr$^3$, a negative polarizability below the first resonance. The naive coupling, again from the current, gives 187.3008 bohr$^3$. Its spurious pole contributes $+0.287798/0.05^2=115.1$, and the remaining 72.2 is the last sum of (10) with the inflated line strengths, in place of 45.6. The dipole of the naive Hamiltonian has no such pole; there the resonance contributes $2(1.661285)(0.291290)/(0.14^2-0.05^2)=56.6$ bohr$^3$ in place of $0.772763/(0.14^2-0.05^2)=45.2$.

The modified sum invites a physical reading that needs care. In an all-electron atom with a local potential, the strengths from a valence $s$ orbital to all $p$ orbitals sum to 1. If the core contains $p$ shells, the downward transitions into them count negative, and the upward strengths then sum to more than 1. A repulsive $p$ projector in (11) pushes in that direction. The present model needs an attractive $p$ projector to reach its chosen level and has a sum below 1. So $\langle D\rangle-1$ is a property of the pseudo-Hamiltonian and is not in general the strength blocked by the core. The commutator makes the model consistent with itself. It does not turn pseudo-wavefunction dipole elements into all-electron ones, which differ by the core-region contribution.

## 9. A crystal

For Bloch states $\psi_{n\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}$ the periodic parts obey $H_{\mathbf k}u=\varepsilon u$ with $H_{\mathbf k}=e^{-i\mathbf k\cdot\mathbf r}H_0e^{i\mathbf k\cdot\mathbf r}$. This is (2) with $\mathbf k$ in place of $\mathbf A$, so a uniform $\mathbf A$ sends $H_{\mathbf k}$ to $H_{\mathbf k+\mathbf A}$, and $\mathbf v_{\mathbf k}=\nabla_{\mathbf k}H_{\mathbf k}$, $D_{ab}=\partial_a\partial_bH_{\mathbf k}$. The position operator is unbounded and not periodic, but the commutators involve only $\mathbf r-\mathbf r'$ within the range of the kernel and are well defined. Equation (5) is not available in its naive form, and the energy at fixed $\mathbf k$ does change with $A$, because $e^{-i\mathbf A\cdot\mathbf r}$ does not map periodic functions to periodic functions. The perturbation expansion of section 6, applied to a nondegenerate band with $A=\delta k$, gives $\partial_k\varepsilon_n=\langle v\rangle_{nk}$ at first order and at second order

$$\sum_{m\ne n}\frac{2|\langle m|v|n\rangle|^2}{\varepsilon_m-\varepsilon_n}=\langle D\rangle_{nk}-\frac{\partial^2\varepsilon_n}{\partial k^2}.\tag{12}$$

For a local potential this is the effective-mass sum rule with $\langle D\rangle=1$. For free electrons the left side is zero and the curvature is 1. For a filled band the curvature integrates to zero over the zone, since $\partial_k\varepsilon$ is periodic, and the interband strength averages to $\langle D\rangle$, as in (9). For well-separated atoms the band is flat and (9) holds at each $k$.

In a plane-wave basis for a chain of spacing $a$ with one projector per cell, $\langle G|H_k|G'\rangle=\tfrac12(k+G)^2\delta_{GG'}+V_{G-G'}+h\,\tilde\beta(k+G)\tilde\beta(k+G')$, where for a normalized Gaussian $\tilde\beta(q)=a^{-1/2}(4\pi\sigma^2)^{1/4}e^{-\sigma^2q^2/2}$. Differentiating with respect to $k$,

$$v_{GG'}=(k+G)\delta_{GG'}+h(\tilde\beta'_G\tilde\beta_{G'}+\tilde\beta_G\tilde\beta'_{G'}),\qquad D_{GG'}=\delta_{GG'}+h(\tilde\beta''_G\tilde\beta_{G'}+2\tilde\beta'_G\tilde\beta'_{G'}+\tilde\beta_G\tilde\beta''_{G'}),$$

with $\tilde\beta'=-\sigma^2q\tilde\beta$ and $\tilde\beta''=(\sigma^4q^2-\sigma^2)\tilde\beta$. The chosen inputs are $a=4.83$ bohr, $V_{\rm loc}=2V_1\cos(2\pi x/a)$ with $V_1=-0.05$ Ha, $h=0.5$ Ha and $\sigma=0.8$ bohr. At $k=0.3\pi/a=0.19513$ bohr$^{-1}$ the lowest band has $\varepsilon=0.256531$ Ha. A five-point finite difference of the eigenvalue gives the slope 0.007365 a.u., equal to $\langle v\rangle=0.007365$. The curvature is 0.030847 and $\langle D\rangle=0.781074$, so the right side of (12) is $0.781074-0.030847=0.750227$, and the explicit interband sum is 0.750227.

The band comes out nearly flat, and $\langle p\rangle=0.102253$ a.u. is about fourteen times the group velocity. The nonlocal part of $\langle v\rangle$ is $0.007365-0.102253=-0.094888$ and cancels most of the momentum. For a single plane wave the nonlocal velocity is $d(h\tilde\beta^2)/dq=-2\sigma^2q\,h\tilde\beta^2$, opposite in sign to the momentum when the projector is repulsive; the size found here also depends on the mixing of plane waves, which has already reduced $\langle p\rangle$ to about half of $k$. The near cancellation belongs to these inputs, but it shows that $\langle p\rangle$ is no estimate of a band velocity when the projector is strong.

## 10. One quantized cavity mode

In the dipole limit take $\hat A=A_0(a+a^\dagger)$ polarized along $x$. The operator $\hat A$ commutes with itself and with all electronic operators, so (2) carries over unchanged. With $U=e^{-i\hat Ax}$ and the zero-point energy omitted,

$$H_{\rm vel}=\tfrac12(\mathbf p+\hat A\hat{\mathbf x})^2+V_{\rm loc}+UVU^\dagger+\omega_ca^\dagger a=UH_0U^\dagger+\omega_ca^\dagger a .$$

The nonlocal term now contains all powers of $a+a^\dagger$. Apply the Power-Zienau-Woolley transformation $U^\dagger(\cdot)U$. With $Y=iA_0x(a+a^\dagger)$ and $[a^\dagger,a]=-1$, $[Y,a]=-iA_0x$, which commutes with $Y$, so the series $e^Yae^{-Y}=a+[Y,a]+\dots$ stops and $U^\dagger aU=a-iA_0x$. Then $(a^\dagger+iA_0x)(a-iA_0x)=a^\dagger a+iA_0x(a-a^\dagger)+A_0^2x^2$, and

$$H_{\rm len}=H_0+\omega_ca^\dagger a+i\omega_cA_0\,x\,(a-a^\dagger)+\omega_cA_0^2x^2 .\tag{13}$$

The length form, with its dipole self-energy, is the same as for a local potential and contains the bare kernel. All the modification sits in the velocity form. For $A_0\to0$ both reduce to $H_0+\omega_ca^\dagger a$.

The two Hamiltonians were built separately for the atom of section 1, with $\omega_c=0.3$ Ha, $A_0=0.15$ a.u. and 14 photon states. The velocity form was assembled in the eigenbasis of $a+a^\dagger$, where the phase is a number for each basis state. The three lowest levels in Ha are:

| Hamiltonian | first | second | third |
|---|---|---|---|
| length | 0.4616428 | 0.7042030 | 0.7628863 |
| velocity, phased kernel | 0.4616428 | 0.7042030 | 0.7628863 |
| velocity, naive | 0.4608393 | 0.6884175 | 0.7731722 |

The ground level of the naive coupling is off by only $-0.0008$ Ha, but the gap between the two excited levels grows from $0.7628863-0.7042030=0.0586833$ to $0.7731722-0.6884175=0.0847547$ Ha. The naive coupling uses $p_{n0}$ where $v_{n0}$ belongs, so the mixing of photon and matter excitations has the wrong strength.

The negative naive curvature has a collective consequence. With $q=a+a^\dagger$ and $\pi=i(a^\dagger-a)$ one has $a^\dagger a=(q^2+\pi^2)/4-\tfrac12$, so a static classical displacement $q$ costs $\omega_cq^2/4$. For $N$ independent atoms the naive coupling adds $\tfrac12NA_0^2(1-S_p)q^2$, and when $S_p>1$ the total stiffness turns negative for large enough $NA_0^2$, a spurious mean-field photon condensation. With the phased kernel the added term is $\langle D\rangle-\sum_nf_n=0$.

## 11. Where the results stop holding

The kernel was taken to be independent of energy and the overlap to be the identity. In ultrasoft pseudopotentials and the projector augmented-wave method the eigenproblem is $H\psi=\varepsilon S\psi$ with a nonlocal $S$. Condition (1) applies to $S$ as well, so it acquires the same phase, and (5) and (9) pick up commutators of $S$ with the position. Spin-orbit projectors cause no difficulty, since $V$ simply becomes a matrix in spin space and the phase is common to all its elements.

Equations (5) and (9) used completeness and the exact commutator $[x,p]=i$. In a finite basis that does not reproduce the exact eigenstates, the length and velocity forms generally differ even for a local potential, and neither need equal the exact sum; the length form can lie above it as well as below. If exact high-lying states are left out of the sum from the ground state, it falls short, because every term is positive. A test of convergence should compare with $\langle D\rangle$, since aiming at $N$ would report an error where there is none. Projection onto a few levels turns a local potential into a kernel with off-diagonal extent, so a truncated model coupled through $\mathbf p\cdot\mathbf A+\tfrac12A^2$ suffers the fault of section 1, and the cure is again to couple the projected Hamiltonian through $UH_0U^\dagger$ with the projected position operator in $U$.

Stopping at $v$ and $D$ is exact for linear response. For strong fields the expansion parameter is $A$ times the range of the kernel, and once that is not small the full exponential in (2) has to be kept. Beyond the dipole limit, when $\mathbf A$ has a curl on the scale of the projector, the path of section 5 must be specified as part of the model.

## Computed results

```
3D atom inputs: r_loc, r_s, r_p = 0.5, 0.6, 0.8 bohr
levels eps_s, eps_p = -0.284, -0.144 Ha = -7.728, -3.918 eV
grid: 300 points, step 0.2 bohr; local-only f-sum = 1.00000000
h_s = 0.424732 Ha, h_p = -0.234738 Ha
I0 = 0.376639, I2 = 0.373800 bohr^2, J = 0.893410 bohr
s correction = -0.039865, p correction = -0.124909
<D_xx> formula = 0.835226
f-sum: length 0.835226, velocity 0.835226, p-only S_p 1.287798
1 - S_p = -0.287798, 1 - <D> = 0.164774
resonance omega = 0.1400 Ha = 3.810 eV, <n|x|0> = 1.661285 bohr
resonance: omega*x = 0.232580, p/i = 0.291290, [V,x] = -0.058710 a.u.
resonance f: length 0.772763, velocity 0.772763, p-only 1.212144
alpha(0) = 39.7920 bohr^3
probe omega = 0.05 Ha = 1.361 eV
alpha: length 45.5719, full velocity 45.5719 bohr^3
alpha wrong: (p, D=1) 187.3008, (v, D=1) -20.3375 bohr^3
B = 10 T = 4.2544e-05 a.u.; path phase B r_s^2/2 = 7.658e-06 rad
1D atom: Omega 0.4 Ha, h 0.5 Ha, sigma 0.8 bohr, centre 0.5 bohr
1D: E0 = 0.458210 Ha, f-sum = 0.886789, <D> = 0.886789, S_p = 1.307820
1D static A=0.3: shift full 7.2e-16 Ha, naive -0.013312 Ha
1D naive curvature d2E/dA2 = -0.307820, 1 - S_p = -0.307820
cavity: omega 0.3 Ha, A0 0.15 a.u., 14 photon states
cavity length levels: 0.4616428 0.7042030 0.7628863 Ha
cavity velocity full levels: 0.4616428 0.7042030 0.7628863 Ha
cavity velocity naive levels: 0.4608393 0.6884175 0.7731722 Ha
chain: a 4.83 bohr, V1 -0.05 Ha, h 0.5 Ha, sigma 0.8 bohr
chain: k = 0.3 pi/a = 0.19513 1/bohr, eps = 0.256531 Ha
chain: d eps/dk 0.007365, <v> 0.007365, <p> 0.102253 a.u.
chain: <D> 0.781074, d2 eps/dk2 0.030847, interband f-sum 0.750227
```
